Supply Energy for Writing a Ferroelectric Memory Cell

**Problem**

A memory cell is a ferroelectric capacitor with square plates, 50 nm by 50 nm. Its remanence is P_r = 0.2 C/m² (20 μC/cm²). A supply held at V = 1 V reverses its polarization completely, from −P_r to +P_r.

(a) How much energy does the supply deliver for the reversal?

(b) The film is 8 nm thick and has relative permittivity 30. How much does its ordinary dielectric charge add?

(c) Where does the energy go, and does the answer depend on the resistance in the circuit?

(d) Which effects left out of this description matter for a real cell?

The remanence is the polarization that remains at zero voltage. Here it is the value for the finished capacitor, electrodes included, along the normal to the plates. The cell starts at 0 V. After the write pulse it is brought back to 0 V by connecting it to ground, so that no charge returns to the supply.

**Hints**

1. Polarization is charge per unit area. Find the plate charge at 0 V before and after the write, and subtract.

2. The supply voltage is constant while the charge flows. Decide from the definition of electrical work whether a factor ½ belongs in the answer.

3. For part (b), compare a write that reverses the cell with one that repeats the state already held.

4. For part (c), split the supply voltage into the drop across the resistance and the voltage across the film, then multiply by the current.

**Solution**

*(a) The reversal energy*

Call the plate joined to the supply the top plate, and count polarization as positive when it points from the top plate to the bottom one. For a uniform film, Gauss's law gives the free charge on the top plate as the area times the electric displacement:

Q = A (P_s + ε₀ ε_r E).

Here P_s is the switchable part of the polarization, which is +P_r or −P_r in the two stored states. The second term is the ordinary dielectric response, which grows in proportion to the field E. With film thickness d and film voltage v, the field is E = v/d, so

Q = A P_s + C v,  C = ε₀ ε_r A/d.

Before the write, v = 0 and P_s = −P_r, so the plate carries −P_r A. After the write and the return to 0 V, v = 0 and P_s = +P_r, so it carries +P_r A. The charge moved by the reversal is

ΔQ = P_r A − (−P_r A) = 2 P_r A.

The factor 2 has a direct meaning: one portion P_r A cancels the old charge, and a second portion lays down the new one. A cell that started with no net polarization would need one portion and half the reversal energy.

The supply delivers power V i, where i is the current it drives. Its energy is the time integral of this power, and the constant V can be taken outside the integral:

W_sw = ∫ V i dt = V ∫ i dt = V ΔQ = 2 P_r A V.

No factor ½ appears. That factor belongs to the energy stored in a linear capacitor, whose own voltage rises from zero as it is charged. Here every portion of charge leaves a source that stands at the full V, whatever the film voltage is at that moment.

The numbers are

A = (50 nm)² = 2500 nm² = 2.5 × 10⁻¹⁵ m²,

ΔQ = 2 × 0.2 C/m² × 2.5 × 10⁻¹⁵ m² = 1.0 × 10⁻¹⁵ C,

W_sw = 1.0 × 10⁻¹⁵ C × 1 V = 1.0 × 10⁻¹⁵ J = 1.0 fJ.

The charge corresponds to about 6200 electrons passing through the circuit. None of them has to cross the film: they leave one plate and arrive at the other through the external wires.

The formula needs complete reversal. If the pulse is too short or too weak, P_s changes by some ΔP smaller than 2P_r while the supply is connected, and the supply delivers A V ΔP for that change. The energy is then smaller, but so is the difference between the stored states on which reading depends.

*(b) The dielectric charge*

While the supply is connected, the film voltage rises to V and the plate charge reaches P_r A + C V. The charge drawn from the supply is therefore

(P_r A + C V) − (−P_r A) = 2 P_r A + C V.

Multiplying by V gives the energy of the whole pulse:

W = 2 P_r A V + C V².

When the cell is grounded, the charge C V flows back through ground. The supply is disconnected during this step and neither gives nor receives energy.

If the cell already holds +P_r, its polarization does not change. The same pulse then draws the charge C V and costs

W_rep = C V².

The difference W − W_rep = 2 P_r A V isolates the reversal energy. The same subtraction applied to charges isolates the switched charge.

For the given film,

C = ε₀ × 30 × 2.5 × 10⁻¹⁵ m² / (8 × 10⁻⁹ m) = 0.083 fF,

C V² = 0.083 fF × (1 V)² = 0.083 fJ,

W = 1.000 fJ + 0.083 fJ = 1.083 fJ.

The correction is 8.3 % of the reversal energy. Its relative size follows by dividing the two terms:

C V² / (2 P_r A V) = C V / (2 P_r A) = ε₀ ε_r V / (2 P_r d).

The area has cancelled, so in this parallel-plate formula the ratio does not depend on the size of the plates. The formula leaves out the field at the plate edges, which adds to C. The relative size of this addition grows when the plates are made smaller at fixed film thickness. What counts is the dielectric displacement ε₀ ε_r V/d compared with the polarization change 2P_r. The simple answer of part (a) is good when this ratio is small. It becomes poor for a film with weak remanence, high permittivity or a strong applied field.

*(c) Where the energy goes*

Let R be the resistance in series with the film. The supply voltage divides as V = R i + v. Multiplying by i gives the balance of powers:

V i = R i² + v i.

The current is the rate of change of the plate charge, i = A dP_s/dt + C dv/dt. The power entering the film is therefore

v i = v A dP_s/dt + C v dv/dt = v A dP_s/dt + d(½ C v²)/dt.

The last term is energy stored in the linear capacitance. It is zero before the pulse and zero again after the return to 0 V, so it contributes nothing over the complete pulse. During the grounded part the supply term is absent, but the other terms keep the same form. Integrating over both parts gives

W = H_R + H_F,

H_R = ∫ R i² dt,  H_F = ∫ v A dP_s.

H_R is heat in the resistance. H_F is the work done on the switchable polarization. The states −P_r and +P_r are mirror images in a symmetric capacitor and have the same internal energy at the same temperature. None of H_F can therefore remain stored, and it too ends as heat. The memory keeps its state without keeping the energy spent on writing it.

The division between the two depends on R. Suppose that the polarization switches when the film voltage exceeds a coercive voltage V_c. During switching v lies between V_c and V, and the polarization changes by 2P_r in total, so

2 P_r A V_c < H_F < 2 P_r A V.

Subtracting H_F from W gives the resistor's share:

H_R = 2 P_r A V + C V² − ∫ v A dP_s = C V² + ∫ (V − v) A dP_s.

The first term is the cost of charging and discharging the linear capacitance. The second is the loss suffered by the switching charge as it passes through the resistance.

When R is small, the film reaches V before much polarization has switched, and H_F approaches its upper limit. When R is large, the resistance restricts the current, the film stays close to V_c for most of the reversal, and H_F approaches its lower limit. The sum W contains no R, provided that the pulse lasts long enough for complete reversal.

A numerical integration of the circuit tests these statements. For the film, take a rough coercive field of 1 MV/cm, which gives V_c = 0.80 V across 8 nm. Let the polarization follow the model law

dP_s/dt = (P_r − P_s)/τ × (v/V_c − 1) for v > V_c,

and let it stand still for lower positive voltages. The time τ = 0.2 ns is a chosen parameter. The supply is on for 40 ns, and the cell is then grounded for another 40 ns. The energies are accumulated from the instantaneous powers.

With R = 10 kΩ the supply delivers 1.083 fJ, of which 0.089 fJ heats the resistance and 0.994 fJ heats the film. With R = 1000 kΩ the supply again delivers 1.083 fJ, but the shares are 0.220 fJ and 0.863 fJ. For both resistances a repeated write costs 0.083 fJ, and the difference between the two kinds of write is 1.000 fJ, as derived in part (b).

Dividing the film heat by the switched charge gives the film voltage averaged over the switched charge, which is not the same as an average over time: 0.99 V for the small resistance and 0.86 V for the large one. The second value is still above V_c = 0.80 V. The model law shows why. Towards the end of the reversal P_r − P_s becomes small, the switching current falls, and with it the drop across the resistance. The last part of the polarization therefore switches at a film voltage close to V.

*(d) The real cell*

The numbers are in the regime of thin hafnium zirconium oxide films, for which a remanence of 20 μC/cm², a coercive field of 1 MV/cm and a relative permittivity of 30 are rough typical values. The supply voltage is on the low side. It gives a field of 1.25 MV/cm, only a quarter above the coercive field. Real films do not have one sharp coercive field, and some regions may remain unswitched at such a small margin. If 2 V were needed for complete reversal, the reversal energy would double to 2.0 fJ and the dielectric term would grow fourfold to 0.33 fJ, giving about 2.3 fJ. The field would then be 2.5 MV/cm, closer to a rough breakdown field of 4 MV/cm.

The largest of the omissions estimated here is the wiring. Suppose that the cell is driven through a line 50 μm long with a rough capacitance of 0.2 fF per micrometre. The line capacitance is

C_line = 50 μm × 0.2 fF/μm = 10 fF.

If the whole line swings from 0 V to 1 V, its charging costs

C_line V² = 10 fF × (1 V)² = 10 fJ.

This is about ten times the reversal energy. The answer to part (a) is thus the energy of the cell and not that of a complete memory write. In this example, halving the length of the line would save 5 fJ, which is more than the whole energy of the cell.

The second omission is the grain structure. With grains about 10 nm wide, the cell contains

N = (50 nm / 10 nm)² = 25 grains.

Suppose that the grains have equal areas, extend through the film, switch fully, and have independent polar axes pointing in random directions. If θ is the angle between an axis and the plate normal, a grain contributes in proportion to u = cos θ, taken positive because poling selects that sense of the axis. For random directions u is spread evenly between 0 and 1, since equal steps of cos θ cut equal areas from a sphere. Hence

mean of u = 1/2,  mean of u² = 1/3,

variance of u = 1/3 − 1/4 = 1/12.

The standard deviation of one grain relative to its mean is (1/√12)/(1/2) = 1/√3. Averaging over N independent grains divides this by √N:

relative scatter = 1/√(3N) = 1/√75 = 11.5 %.

Random sampling of 20 000 such cells gives 11.6 %. If 0.2 C/m² is the average remanence of many cells, individual reversal energies in this model scatter about 1.0 fJ with a standard deviation of about 0.12 fJ. This is somewhat more than the dielectric correction. Full switching is a strong assumption at 1 V, because the field along a tilted axis is smaller by the factor cos θ. If every grain needed 1 MV/cm along its own axis, those with cos θ below 0.8 would not switch. On average these are four fifths of the grains, so the reversal would be far from complete. The estimate therefore describes a cell whose tilted grains do switch; in this picture, incomplete switching would lower the mean and increase the relative scatter. Films whose polar axes are gathered closely around the plate normal would scatter less from this cause.

A third omission is the shape of the polarization loop. In real films some of the polarization reached at full voltage relaxes when the voltage returns to 0 V. The charge for this part has to be supplied again at every write, so a reversing write and a repeated write both cost more than in part (b). Their difference is still 2 P_r A V if both end in the same state.

Leakage is negligible here. A rough leakage density of 10⁻³ A/cm² at 1 V gives a current of 2.5 × 10⁻¹⁴ A through the cell. During the 40 ns pulse it consumes

2.5 × 10⁻¹⁴ A × 1 V × 40 × 10⁻⁹ s = 1.0 × 10⁻²¹ J = 10⁻⁶ fJ.

The supply would have to stay on for about 0.04 s before leakage consumed as much as one reversal.

Heating can be bounded by placing all of the 1.083 fJ in the film and letting none escape. With a rough heat capacity of 3 J/(cm³ K), the temperature rise is

ΔT = W / (c A d) = 1.083 × 10⁻¹⁵ J / (3 × 10⁶ J/(m³ K) × 2.0 × 10⁻²³ m³) = 18 K.

The actual rise is smaller, because part of the energy is released in the resistance and heat flows into the electrodes during the pulse.

**Variation 1: a slowly rising supply**

*The supply voltage is raised slowly from 0 to 1 V instead of being switched on at once. How much does it deliver for the reversal, and how much in total by the time it reaches 1 V?*

"Slowly" means slowly compared with both the switching of the film and the charging of its capacitance through R. The current is then small, the drop R i is negligible, and the supply voltage equals the film voltage v. The supply voltage is no longer constant, so it must stay inside the integral:

W = ∫ v dQ = ∫ v A dP_s + ∫ C v dv.

In the limit of a slow rise, the whole reversal takes place at v = V_c. The first integral becomes

2 P_r A V_c = 1.0 fC × 0.80 V = 0.80 fJ.

The second integral runs from 0 to V and gives

½ C V² = ½ × 0.083 fJ = 0.04 fJ.

The total is 0.84 fJ, compared with 1.083 fJ for the sudden pulse. The factor ½ now appears because the source voltage rises together with the dielectric charge. The saving of 0.24 fJ is heat that the sudden pulse would have produced partly in the resistance and partly in the film, in shares that depend on R. A film loss of 0.80 fJ remains: it is set by the coercive voltage, and in this model a slower ramp cannot reduce it further.

If the coercive voltage were itself 1 V, a slow ramp to just above 1 V would deliver 2 P_r A × 1 V = 1.0 fJ for the reversal. This equals the figure of part (a), although the two experiments are different.

**Variation 2: writing random data**

*Each new bit is 0 or 1 with equal probability, independently of the bit already stored. The cell receives a full 1 V pulse of the appropriate sign at every write, whether or not its state has to change. What is the mean supply energy per write, and what would be saved by omitting the unnecessary pulses?*

By symmetry, a negative pulse that reverses the cell from +P_r to −P_r costs the same as the positive pulse treated above. Half of the writes reverse the cell and cost 2 P_r A V + C V². The other half repeat its state and cost C V². The mean is

W_mean = ½ (2 P_r A V + C V²) + ½ C V² = P_r A V + C V².

With the numbers of the example,

W_mean = 0.500 fJ + 0.083 fJ = 0.583 fJ.

If the stored state were known and the unnecessary pulses were omitted, half of the dielectric cost would disappear:

W_mean = ½ (1.083 fJ) = 0.54 fJ.

The cell itself saves just 0.04 fJ per write, about 7 % of the mean. With the 10 fF line of part (d) included, each omitted pulse also saves 10 fJ of line charging, or 5 fJ per write on average. Whether the omission pays depends on the cost of knowing the stored state. If the cell has to be read first, the energy of that reading must be set against the saving.

The input values, the main result and the results of the time-domain test are collected in the numerical output below.

Calculated quantities

```
INPUTS
cell side: 50 nm
remanence: 0.2 C/m^2 = 20 uC/cm^2
supply voltage: 1.0 V
film thickness (rough): 8 nm
relative permittivity (rough): 30
coercive field (rough): 1.0 MV/cm
coercive voltage: 0.80 V
MAIN RESULT
plate area: 2.50e-15 m^2 = 2500 nm^2
switched charge 2 Pr A: 1.000 fC
electrons moved: 6242
reversal energy 2 Pr A V: 1.000 fJ = 1.00e-15 J
DIELECTRIC CORRECTION
linear capacitance: 0.0830 fF
dielectric supply energy C V^2: 0.0830 fJ
share of reversal energy: 8.3 %
total cell supply energy: 1.083 fJ
TIME-DOMAIN TEST
pulse length: 40 ns
model relaxation time: 0.2 ns
series resistance: 10 kohm
  supply energy, reversing write: 1.0830 fJ
  supply energy, repeated write: 0.0830 fJ
  difference of the two: 1.0000 fJ
  heat in resistor: 0.0891 fJ
  heat in film: 0.9939 fJ
series resistance: 1000 kohm
  supply energy, reversing write: 1.0830 fJ
  supply energy, repeated write: 0.0830 fJ
  difference of the two: 1.0000 fJ
  heat in resistor: 0.2202 fJ
  heat in film: 0.8629 fJ
lower limit of film heat 2 Pr A Vc: 0.800 fJ
NEGLECTED EFFECTS
line length: 50 um
line capacitance per length (rough): 0.2 fF/um
line capacitance: 10.0 fF
line supply energy: 10.0 fJ
grain size (rough): 10 nm
grains in the cell: 25
charge scatter, formula: 11.5 %
charge scatter, sampled: 11.6 %
leakage density (rough): 1e-03 A/cm^2
leakage energy in the pulse: 1.0e-06 fJ
film field at full voltage: 1.25 MV/cm
breakdown field (rough): 4 MV/cm
heat capacity (rough): 3 J/(cm^3 K)
upper bound on film heating: 18 K
```
